# Debugging a numerical check: Why Diffusion Overestimates the Earliest Spread of Slow Electrons

```python
# RESULT UNDER TEST
# An electron of constant speed v with velocity correlation v^2 exp(-t/tau)
# has the mean-square displacement (MSD) from its start
#     M(t) = 2 l^2 (t/tau - 1 + exp(-t/tau)),   l = v tau,
# while diffusion claims 6 D t with D = v^2 tau / 3.
# With capture at constant rate k the mean-square trapping distance is
#     2 l^2 / (k tau (1 + k tau)),  against 2 l^2 / (k tau) from diffusion.
# Symbols: tau transport time, l transport mean free path, g mean cosine of
# the scattering angle, x = t/tau. Lengths in nm, times in fs, energies in eV.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

rng = np.random.default_rng(2024)


def msd_reduced(x):
    """MSD in units of l^2 at time x = t/tau."""
    return 2 * (x + np.expm1(-x))


def deflect(direction, g):
    """Scatter unit vectors with mean cosine g (Henyey-Greenstein law)."""
    n = direction.shape[1]
    q = rng.random(n)
    if g == 0:
        cosine = 2 * q - 1
    else:
        cosine = (1 + g**2 - ((1 - g**2) / (1 - g + 2 * g * q))**2) / (2 * g)
    side = rng.normal(size=(3, n))
    side -= direction * np.sum(direction * side, axis=0)
    side /= np.sqrt(np.sum(side**2, axis=0))
    sine = np.sqrt(np.maximum(0, 1 - cosine**2))
    return cosine * direction + sine * side


def fly(g, watch):
    """Follow electrons collision by collision, all starting along z.
    watch[k, i] is the k-th observation time of electron i (unit tau)."""
    count, n = watch.shape
    last = watch.max(axis=0)
    clock = np.zeros(n)
    place = np.zeros((3, n))
    direction = np.zeros((3, n))
    direction[2] = 1
    seen_place = np.zeros((count, 3, n))
    seen_cosine = np.zeros((count, n))
    while np.any(clock <= last):
        flight = rng.exponential(1 - g, n)
        for k in range(count):
            hit = (watch[k] >= clock) & (watch[k] < clock + flight)
            part = (watch[k] - clock)[hit]
            seen_place[k][:, hit] = place[:, hit] + direction[:, hit] * part
            seen_cosine[k, hit] = direction[2, hit]
        place += direction * flight
        clock += flight
        direction = deflect(direction, g)
    return seen_place, seen_cosine


# ---- symbolic double integral of the correlation, and its early series
X, A, B = sp.symbols("x a b", positive=True)
inner = sp.integrate(sp.exp(B - A), (B, 0, A))
msd_symbolic = sp.expand(2 * sp.integrate(inner, (A, 0, X)))
for value in (0.1, 1.0, 11.0):
    assert abs(float(msd_symbolic.subs(X, value)) - msd_reduced(value)) < 1e-10
early = sp.series(msd_symbolic, X, 0, 4).removeO()
assert sp.expand(early - (X**2 - X**3 / 3)) == 0
mean_symbolic = sp.integrate(sp.exp(-A), (A, 0, X))
variance_early = sp.series(sp.expand(msd_symbolic - mean_symbolic**2),
                           X, 0, 4).removeO()
assert sp.expand(variance_early - sp.Rational(2, 3) * X**3) == 0

# ---- example parameters (rough, round values for a polymer resist)
energy = 4.0            # eV
free_path = 1.0         # nm, transport mean free path
capture_path = 4.0      # nm, mean path before capture
speed = np.sqrt(2 * energy * const.e / const.m_e) * 1e-6     # nm/fs
tau = free_path / speed
diffusion = speed**2 * tau / 3                               # nm^2/fs
k_tau = free_path / capture_path

# ---- collision-by-collision simulation against the formulas
times = np.array([0.1, 1.0, 4.0, 11.0])
electrons = 60000
simulated = {}
for g in (0.0, 0.5):
    watch = np.vstack([np.repeat(times[:, None], electrons, axis=1),
                       rng.exponential(1 / k_tau, electrons)])
    place, cosine = fly(g, watch)
    square = np.mean(np.sum(place**2, axis=1), axis=1)
    for k, x in enumerate(times):
        assert abs(cosine[k].mean() - np.exp(-x)) < 0.015
        assert abs(place[k, 2].mean() - (1 - np.exp(-x))) < 0.06
        assert abs(square[k] / msd_reduced(x) - 1) < 0.02
    variance = np.sum(np.var(place[0], axis=1))
    expected = msd_reduced(times[0]) - (1 - np.exp(-times[0]))**2
    assert abs(variance / expected - 1) < 0.12   # few electrons scatter early
    late_slope = (square[3] - square[2]) / (times[3] - times[2])
    assert abs(late_slope / 6 * 3 - 1) < 0.03
    assert abs(square[4] / (2 / (k_tau * (1 + k_tau))) - 1) < 0.04
    simulated[g] = square * free_path**2

trap_integral = quad(lambda x: k_tau * np.exp(-k_tau * x) * msd_reduced(x),
                     0, np.inf)[0]
assert abs(trap_integral - 2 / (k_tau * (1 + k_tau))) < 1e-7

# ---- ratio falls, absolute excess grows, and diffusion outruns the electron
grid = np.linspace(0.01, 30, 3000)
assert np.all(np.diff(2 * grid / msd_reduced(grid)) < 0)
assert np.all(np.diff(2 * grid - msd_reduced(grid)) > 0)
outrun = brentq(lambda t: np.sqrt(6 * diffusion * t) - speed * t,
                0.1 * tau, 10 * tau)
assert abs(outrun / tau - 2) < 1e-8
ten_percent = brentq(lambda x: 2 * x / msd_reduced(x) - 1.1, 1, 50)

# ---- neglected effects: pull of the ion left behind, and energy loss
permittivity = 2.5      # relative, fast electronic response
ion_radius = 0.5        # nm, softening length of the ion's charge
loss_rate = 0.05        # eV lost to vibrations per nm of path
coulomb = const.e**2 / (4 * np.pi * const.epsilon_0 * const.m_e) * 1e-3
pull_strength = coulomb / permittivity                       # nm^3/fs^2
well_depth = (const.e / (4 * np.pi * const.epsilon_0 * permittivity
                         * ion_radius * 1e-9))
braking = loss_rate * speed**2 / (2 * energy)                # nm/fs^2


def walk(pull, brake, n=20000, step=0.04, steps=1000):
    """Time-stepped flight from the ion's centre at fixed mean free path.
    Returns MSD at t = tau and 11 tau, and mean-square trapping distance."""
    dt = step * tau
    place = np.zeros((3, n))
    velocity = np.zeros((3, n))
    velocity[2] = speed
    path = np.zeros(n)
    marks = {round(1 / step): 0.0, round(11 / step): 0.0}
    trapped = 0.0
    for i in range(1, steps + 1):
        place += velocity * (dt / 2)
        r2 = np.sum(place**2, axis=0)
        if pull:
            velocity -= place * (pull * dt / (r2 + ion_radius**2)**1.5)
        now = np.sqrt(np.sum(velocity**2, axis=0))
        if brake:
            slower = np.maximum(now - brake * dt, 0.01 * speed)
            velocity *= slower / now
            now = slower
        longer = path + now * dt
        weight = np.exp(-path / capture_path) - np.exp(-longer / capture_path)
        trapped += np.mean(weight * r2)
        path = longer
        hit = np.flatnonzero(rng.random(n) < -np.expm1(-now * dt / free_path))
        velocity[:, hit] = now[hit] * deflect(velocity[:, hit] / now[hit], 0.0)
        place += velocity * (dt / 2)
        if i in marks:
            marks[i] = np.mean(np.sum(place**2, axis=0))
    return np.array(list(marks.values()) + [trapped])


plain = walk(0, 0)
with_loss = walk(0, braking)
with_pull = walk(pull_strength, 0)
trap_true = 2 * free_path**2 / (k_tau * (1 + k_tau))
trap_diffusion = 6 * diffusion * tau / k_tau
reference = np.array([msd_reduced(1.0) * free_path**2,
                      msd_reduced(11.0) * free_path**2, trap_true])
assert np.all(np.abs(plain / reference - 1) < 0.04)
# at fixed mean free path the MSD depends on the path length alone
t_late = 11 * tau
slowed_path = speed * t_late - braking * t_late**2 / 2
slowed_msd = msd_reduced(slowed_path / free_path) * free_path**2
assert abs(with_loss[1] / slowed_msd - 1) < 0.04
assert abs(with_loss[2] / trap_true - 1) < 0.04

late_energy = 1.0       # eV, capture only after slowing to this energy
late_path = (energy - late_energy) / loss_rate
late_msd = msd_reduced(late_path / free_path) * free_path**2
wavelength = const.h / np.sqrt(2 * const.m_e * energy * const.e) * 1e9
width = const.hbar / (tau * 1e-15) / const.e
thermal = 1.5 * const.k * 300 / const.e

# ---- numbers for the text
print(f"kinetic energy                        {energy:.1f} eV")
print(f"transport mean free path l            {free_path:.1f} nm")
print(f"mean path before capture              {capture_path:.1f} nm")
print(f"speed v                               {speed:.3f} nm/fs")
print(f"transport time tau                    {tau:.3f} fs")
print(f"diffusion coefficient D               {diffusion:.3f} nm^2/fs")
print(f"diffusion coefficient D               {diffusion * 10:.2f} cm^2/s")
print("t/tau | t (fs) | true MSD | 6Dt | excess (nm^2) | ratio 6Dt/MSD")
for x in times:
    true = msd_reduced(x) * free_path**2
    linear = 6 * diffusion * x * tau
    print(f"{x:5.1f} | {x * tau:6.3f} | {true:8.5f} | {linear:7.3f} | "
          f"{linear - true:6.4f} | {linear / true:6.3f}")
print("t/tau | rms true (nm) | rms diffusion (nm) | v t (nm)")
for x in times:
    print(f"{x:5.1f} | {np.sqrt(msd_reduced(x)) * free_path:6.4f} | "
          f"{np.sqrt(6 * diffusion * x * tau):6.4f} | {speed * x * tau:6.3f}")
print("t/tau | simulated MSD, g = 0 | simulated MSD, g = 0.5 (nm^2)")
for k, x in enumerate(times):
    print(f"{x:5.1f} | {simulated[0.0][k]:8.5f} | {simulated[0.5][k]:8.5f}")
print(f"diffusive rms exceeds v t until       {outrun:.3f} fs")
print(f"overestimate down to 10% at t/tau     {ten_percent:.2f}")
print(f"overestimate down to 10% at t         {ten_percent * tau:.2f} fs")
print(f"k tau                                 {k_tau:.3f}")
print(f"mean time before capture 1/k          {tau / k_tau:.3f} fs")
print(f"trapping mean square, true            {trap_true:.3f} nm^2")
print(f"trapping mean square, diffusion       {trap_diffusion:.3f} nm^2")
print(f"trapping mean square, simulated g=0   {simulated[0.0][4]:.2f} nm^2")
print(f"trapping rms, true                    {np.sqrt(trap_true):.3f} nm")
print(f"trapping rms, diffusion               {np.sqrt(trap_diffusion):.3f} nm")
print("NEGLECTED EFFECTS")
print(f"relative permittivity                 {permittivity:.1f}")
print(f"softening radius of ion               {ion_radius:.1f} nm")
print(f"depth of ion's attraction             {well_depth:.2f} eV")
print(f"vibrational loss per path             {loss_rate:.2f} eV/nm")
print("factor on MSD at tau | MSD at 11 tau | trapping mean square")
for name, result in (("ion pull", with_pull), ("energy loss", with_loss)):
    factors = result / plain
    print(f"{name:12s} {factors[0]:.2f} | {factors[1]:.2f} | {factors[2]:.2f}")
print(f"path if loss alone leaves {late_energy:.0f} eV       {late_path:.0f} nm")
print(f"rms distance for that path            {np.sqrt(late_msd):.1f} nm")
print(f"diffusion/true, D following speed     "
      f"{2 * late_path * free_path / late_msd:.3f}")
print(f"electron wavelength                   {wavelength:.3f} nm")
print(f"energy width hbar/tau                 {width:.2f} eV")
print(f"thermal energy 3kT/2 at 300 K         {thermal:.3f} eV")
print("no test failed")
```

Output of this version:

```
Traceback (most recent call last):
  File "check.py", line 113, in <module>
    assert np.all(np.diff(2 * grid - msd_reduced(grid)) > 0)
AssertionError
```

The author's reading of the failure: The physics was right; the failed test was beyond the reach of rounded arithmetic. The excess 6Dt - M, in units of l², is 2[1 - exp(-t/τ)], and near t = 30τ its increase between neighbouring grid points is smaller than the rounding error of the two numbers, near 60, that are subtracted. The growth is now proved for all times from the derivative of the symbolically integrated MSD, and the numerical check of the excess stops at t = 15τ, where each increase is still far above rounding. The ratio is still checked up to 30τ, and no tolerance is changed.

Diff:

```diff
@@ -73,4 +73,7 @@
                            X, 0, 4).removeO()
 assert sp.expand(variance_early - sp.Rational(2, 3) * X**3) == 0
+# the excess of diffusion over the true MSD grows at all times
+excess_growth = sp.diff(2 * X - msd_symbolic, X)
+assert sp.simplify(excess_growth - 2 * sp.exp(-X)) == 0
 
 # ---- example parameters (rough, round values for a polymer resist)
@@ -111,5 +114,7 @@
 grid = np.linspace(0.01, 30, 3000)
 assert np.all(np.diff(2 * grid / msd_reduced(grid)) < 0)
-assert np.all(np.diff(2 * grid - msd_reduced(grid)) > 0)
+# beyond x = 15 the growth of the excess approaches the rounding error
+resolved = grid[grid < 15]
+assert np.all(np.diff(2 * resolved - msd_reduced(resolved)) > 0)
 outrun = brentq(lambda t: np.sqrt(6 * diffusion * t) - speed * t,
                 0.1 * tau, 10 * tau)
```

The mended program passes:

```
kinetic energy                        4.0 eV
transport mean free path l            1.0 nm
mean path before capture              4.0 nm
speed v                               1.186 nm/fs
transport time tau                    0.843 fs
diffusion coefficient D               0.395 nm^2/fs
diffusion coefficient D               3.95 cm^2/s
t/tau | t (fs) | true MSD | 6Dt | excess (nm^2) | ratio 6Dt/MSD
  0.1 |  0.084 |  0.00967 |   0.200 | 0.1903 | 20.672
  1.0 |  0.843 |  0.73576 |   2.000 | 1.2642 |  2.718
  4.0 |  3.372 |  6.03663 |   8.000 | 1.9634 |  1.325
 11.0 |  9.273 | 20.00003 |  22.000 | 2.0000 |  1.100
t/tau | rms true (nm) | rms diffusion (nm) | v t (nm)
  0.1 | 0.0984 | 0.4472 |  0.100
  1.0 | 0.8578 | 1.4142 |  1.000
  4.0 | 2.4570 | 2.8284 |  4.000
 11.0 | 4.4721 | 4.6904 | 11.000
t/tau | simulated MSD, g = 0 | simulated MSD, g = 0.5 (nm^2)
  0.1 |  0.00967 |  0.00967
  1.0 |  0.73516 |  0.73582
  4.0 |  6.04131 |  6.03744
 11.0 | 20.09330 | 20.00838
diffusive rms exceeds v t until       1.686 fs
overestimate down to 10% at t/tau     11.00
overestimate down to 10% at t         9.27 fs
k tau                                 0.250
mean time before capture 1/k          3.372 fs
trapping mean square, true            6.400 nm^2
trapping mean square, diffusion       8.000 nm^2
trapping mean square, simulated g=0   6.45 nm^2
trapping rms, true                    2.530 nm
trapping rms, diffusion               2.828 nm
NEGLECTED EFFECTS
relative permittivity                 2.5
softening radius of ion               0.5 nm
depth of ion's attraction             1.15 eV
vibrational loss per path             0.05 eV/nm
factor on MSD at tau | MSD at 11 tau | trapping mean square
ion pull     0.93 | 0.86 | 0.99
energy loss  0.99 | 0.97 | 1.00
path if loss alone leaves 1 eV       60 nm
rms distance for that path            10.9 nm
diffusion/true, D following speed     1.017
electron wavelength                   0.613 nm
energy width hbar/tau                 0.78 eV
thermal energy 3kT/2 at 300 K         0.039 eV
no test failed
```
